# Intrinsic Hall conductivity of a massive surface Dirac cone: verification in Python

```python
"""Intrinsic Hall conductivity of one massive surface Dirac cone.

Result under test, at zero temperature and without disorder:
    sigma_xy = -(e^2/2h) m/|mu|   for |mu| > |m|,
    sigma_xy = -(e^2/2h) sign(m)  for |mu| < |m|.
H = v (kx sx + ky sy) + m sz; v means hbar times velocity (eV nm),
m is the mass (eV), mu the chemical potential from the Dirac point (eV).
Electrons have charge -e and j_x = sigma_xy E_y.
Hall conductivities inside the program are in units of e^2/h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])


def times(values, matrix):
    """Array of numbers times one fixed matrix."""
    return np.asarray(values)[..., None, None] * matrix


def hall_density(H, Vx, Vy, mu):
    """Integrand over d^2k from occupied-to-empty velocity matrix elements."""
    energy, states = np.linalg.eigh(H)
    bra = np.conj(np.swapaxes(states, -1, -2))
    X = bra @ Vx @ states
    Y = bra @ Vy @ states
    filled = energy < mu
    pair = filled[..., :, None] & ~filled[..., None, :]
    gap = energy[..., :, None] - energy[..., None, :]
    square = np.where(pair, gap**2, 1.0)
    term = 2 * np.imag(X * np.swapaxes(Y, -1, -2)) / square
    return np.where(pair, term, 0.0).sum(axis=(-1, -2)) / (2 * np.pi)


def cone_hall(v, m, mu, angle=0.4):
    """Momentum integral over the whole cone, from diagonalization."""
    kf = np.sqrt(max(mu**2 - m**2, 0.0)) / v

    def ring(k):
        H = v * k * (np.cos(angle) * SX + np.sin(angle) * SY) + m * SZ
        return 2 * np.pi * k * hall_density(H, v * SX, v * SY, mu)

    inner = quad(ring, 0, kf)[0] if kf > 0 else 0.0
    return inner + quad(ring, kf, np.inf, limit=200)[0]


def upper_band_hall(v, m, mu, D=0.0, lam=0.0):
    """Filled upper band, with D k^2 and a mass term lam k^3 cos(3 angle)."""
    nodes, weights = np.polynomial.legendre.leggauss(32)
    angles = 2 * np.pi * (np.arange(48) + 0.5) / 48
    total = 0.0
    for angle in angles:
        def excess(k):
            mass = m + lam * k**3 * np.cos(3 * angle)
            return D * k**2 + np.hypot(v * k, mass) - mu
        kf = brentq(excess, 0.0, 1.01 * mu / v)
        k = 0.5 * kf * (nodes + 1)
        kx, ky = k * np.cos(angle), k * np.sin(angle)
        mass = m + lam * (kx**3 - 3 * kx * ky**2)
        H = times(D * k**2, I2) + times(v * kx, SX)
        H = H + times(v * ky, SY) + times(mass, SZ)
        Vx = times(2 * D * kx, I2) + v * SX
        Vx = Vx + times(3 * lam * (kx**2 - ky**2), SZ)
        Vy = times(2 * D * ky, I2) + v * SY
        Vy = Vy + times(-6 * lam * kx * ky, SZ)
        energy, states = np.linalg.eigh(H)
        bra = np.conj(np.swapaxes(states, -1, -2))
        X, Y = bra @ Vx @ states, bra @ Vy @ states
        split = energy[:, 1] - energy[:, 0]
        density = 2 * np.imag(X[:, 1, 0] * Y[:, 0, 1]) / split**2
        total += np.sum(0.5 * kf * weights * k * density) / len(angles)
    return total


def transverse_velocity_test():
    """Evolve a lower-band state while a weak field is slowly switched on."""
    field, duration, ky0 = 1e-3, 80.0, 0.4

    def ky(t):
        swept = t / 2 - duration * np.sin(np.pi * t / duration) / (2 * np.pi)
        return ky0 - field * swept

    def rhs(t, psi):
        return -1j * ((ky(t) * SY + SZ) @ psi)

    start = np.linalg.eigh(ky0 * SY + SZ)[1][:, 0].astype(complex)
    run = solve_ivp(rhs, (0, duration), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    psi = run.y[:, -1]
    measured = np.real(np.vdot(psi, SX @ psi)) / np.real(np.vdot(psi, psi))
    predicted = field / (2 * (1 + ky(duration)**2)**1.5)
    return measured / field, predicted / field


def slab_hall(top, bottom, levels, layers=5, points=60):
    """Topological-insulator slab with exchange on its two outer layers.

    Energies in units of the lattice hopping scale. The quadrant grid is
    dense near the surface Dirac point; fourfold symmetry gives the rest.
    """
    scale = 0.15
    step = np.arcsinh(np.pi / scale) / points
    u = (np.arange(points) + 0.5) * step
    line, weight = scale * np.sinh(u), scale * np.cosh(u) * step
    kx, ky = [a.ravel() for a in np.meshgrid(line, line, indexing="ij")]
    area = np.outer(weight, weight).ravel()
    G1, G2, G3 = [np.kron(SX, s) for s in (SX, SY, SZ)]
    G4 = np.kron(SZ, I2)
    layer_unit = np.eye(layers)

    def every_layer(matrix):
        return np.kron(layer_unit, matrix)

    hop = np.kron(np.eye(layers, k=1), 0.5 * (G4 - 1j * G3))
    fixed = hop + hop.conj().T
    exchange = np.zeros(layers)
    exchange[0], exchange[-1] = top, bottom
    fixed = fixed + np.kron(np.diag(exchange), np.kron(I2, SZ))
    H = fixed + times(np.sin(kx), every_layer(G1))
    H = H + times(np.sin(ky), every_layer(G2))
    H = H + times(np.cos(kx) + np.cos(ky) - 2, every_layer(G4))
    Vx = times(np.cos(kx), every_layer(G1))
    Vx = Vx - times(np.sin(kx), every_layer(G4))
    Vy = times(np.cos(ky), every_layer(G2))
    Vy = Vy - times(np.sin(ky), every_layer(G4))
    return [4 * np.sum(area * hall_density(H, Vx, Vy, mu)) for mu in levels]


def green_function_hall(v, m, mu, strength=1e-4, ladder=True):
    """Retarded-advanced response without crossed impurity lines, mu > |m|.

    W = 4 v^2 strength is the white-noise disorder correlator. Without the
    ladder, a scalar broadening is used to recover the intrinsic response.
    """
    W = 4 * v**2 * strength
    q2 = mu**2 - m**2
    angles = 2 * np.pi * np.arange(8) / 8
    if ladder:
        direction = times(np.cos(angles), SX) + times(np.sin(angles), SY)
        projector = 0.5 * (I2 + (np.sqrt(q2) * direction + m * SZ) / mu)
        states_density = mu / (2 * np.pi * v**2)
        broadening = np.pi * W * states_density * projector.mean(axis=0)
        width = 2 * strength * (mu**2 + m**2)
    else:
        broadening = strength * mu * I2
        width = 2 * strength * mu**2
    nodes, weights = np.polynomial.legendre.leggauss(60)
    low, high = -np.arctan(q2 / width), np.pi / 2
    phi = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    x = q2 + width * np.tan(phi)
    measure = 0.5 * (high - low) * weights * width / np.cos(phi)**2
    measure = measure / (4 * np.pi * v**2)
    vk = np.sqrt(x)[:, None]
    H = times(vk * np.cos(angles), SX) + times(vk * np.sin(angles), SY)
    H = H + m * SZ
    GR = np.linalg.inv(mu * I2 - H + 1j * broadening)
    GA = np.conj(np.swapaxes(GR, -1, -2))
    kernel = np.zeros((2, 2))
    for j, source in enumerate((SX, SY)):
        averaged = (GR @ source @ GA).mean(axis=1)
        image = np.sum(measure[:, None, None] * averaged, axis=0)
        for i, probe in enumerate((SX, SY)):
            kernel[i, j] = 0.5 * np.real(np.trace(probe @ image))
    if ladder:
        kernel = kernel @ np.linalg.inv(np.eye(2) - W * kernel)
    return 2 * v**2 * kernel[0, 1]


def thermal_hall(m, mu, kT):
    """Direct band occupation, and energy average of the T = 0 result."""
    def occupied(s):
        E = 1 / s
        return 0.5 * (np.tanh((E + mu) / (2 * kT))
                      + np.tanh((E - mu) / (2 * kT)))
    integral = quad(occupied, 0, 1 / abs(m), points=[1 / mu], limit=300)[0]
    direct = -0.5 * m * integral
    energy = np.linspace(mu - 40 * kT, mu + 40 * kT, 200001)
    window = 1 / (4 * kT * np.cosh((energy - mu) / (2 * kT))**2)
    cold = -0.5 * m / np.maximum(abs(energy), abs(m))
    average = np.sum(window * cold) * (energy[1] - energy[0])
    return direct, average


# Round model inputs, of the order found for magnetic telluride surfaces.
# Bulk bands, which can overlap mu in a real telluride, are left out.
v, m, mu = 0.3, 0.03, 0.10
D, lam = 0.10, 0.20
quantum = const.e**2 / const.h * 1e6

# Transverse velocity, including its sign, from time evolution.
v_measured, v_predicted = transverse_velocity_test()
assert abs(v_measured / v_predicted - 1) < 0.01

# Cone: both signs of mass and chemical potential, and the gap.
for mass in (m, -m):
    for level in (-0.20, -0.10, -0.05, 0.0, 0.02, 0.05, 0.10, 0.20):
        expected = -0.5 * mass / max(abs(level), abs(mass))
        assert abs(cone_hall(v, mass, level) - expected) < 1e-6
assert abs(cone_hall(v, m, mu, 1.3) - cone_hall(v, m, mu, 0.4)) < 1e-7
sigma = cone_hall(v, m, mu)
lower = cone_hall(v, m, 0.0)
upper = upper_band_hall(v, m, mu)
assert abs(lower + upper - sigma) < 1e-6

# Slab: two surfaces regularize the two half-integer responses.
slab_mass, slab_mu = 0.15, 0.30
slab_gap, slab_metal = slab_hall(slab_mass, slab_mass, [0.0, slab_mu])
slab_opposite = slab_hall(slab_mass, -slab_mass, [0.0])[0]
assert abs(slab_gap + 1) < 0.005
assert abs(slab_opposite) < 0.005
# The sharp Fermi edge on a finite grid limits this comparison.
assert abs(slab_metal + slab_mass / slab_mu) < 0.015

# Scalar quadratic term and hexagonal warping at fixed mu.
sigma_D = lower + upper_band_hall(v, m, mu, D=D)
kf_D = brentq(lambda k: D * k**2 + np.hypot(v * k, m) - mu, 0, mu / v)
assert abs(sigma_D + 0.5 * m / (mu - D * kf_D**2)) < 1e-6
sigma_warp = lower + upper_band_hall(v, m, mu, lam=lam)
sigma_both = lower + upper_band_hall(v, m, mu, D=D, lam=lam)

# Thermal occupation at fixed mass and fixed chemical potential.
thermal = {}
for T in (10, 300):
    direct, average = thermal_hall(m, mu, const.k * T / const.e)
    assert abs(direct - average) < 1e-5
    thermal[T] = direct

# Weak disorder: intrinsic bubble and ladder-corrected response.
# Crossed impurity lines contribute at the same order and are left out, so
# the ladder value is not the full disorder effect. At the example's mass
# and mu they nearly cancel the ladder correction.
bubble = green_function_hall(v, m, mu, ladder=False)
assert abs(bubble / sigma - 1) < 0.005
for level in (0.04, 0.10, 0.30):
    dirty = green_function_hall(v, m, level)
    factor = 8 * level**2 * (level**2 + m**2) / (level**2 + 3 * m**2)**2
    assert abs(dirty / (-0.5 * m / level * factor) - 1) < 0.005
sigma_dirty = green_function_hall(v, m, mu)

kf = np.sqrt(mu**2 - m**2) / v
print("INPUTS (round model values)")
print(f"hbar times velocity: {v:.3f} eV nm")
print(f"mass: {m:.3f} eV; full gap: {2*m:.3f} eV")
print(f"chemical potential from Dirac point: {mu:.3f} eV")
print(f"scalar quadratic coefficient D: {D:.3f} eV nm^2")
print(f"warping coefficient lambda: {lam:.3f} eV nm^3")
print("INTRINSIC RESULT")
print(f"mass / chemical potential: {m/mu:.4f} (no unit)")
print(f"Fermi wavevector: {kf:.4f} nm^-1")
print(f"upper-band carrier density: {kf**2/(4*np.pi):.5f} nm^-2")
print(f"full lower band: {lower:.5f} e^2/h")
print(f"filled part of upper band: {upper:.5f} e^2/h")
print(f"sigma_xy: {sigma:.5f} e^2/h = {sigma*quantum:.4f} microsiemens")
print(f"conductance quantum e^2/h: {quantum:.4f} microsiemens")
print("CHEMICAL POTENTIAL SCAN, same mass")
for level in (-0.10, 0.02, 0.05, 0.10, 0.20):
    print(f"mu = {level:.2f} eV: {cone_hall(v, m, level):.5f} e^2/h")
print(f"reversed mass, mu = {mu:.2f} eV: {cone_hall(v, -m, mu):.5f} e^2/h")
print("INDEPENDENT CHECKS")
print(f"v_x/field, time evolution: {v_measured:.5f} (model units)")
print(f"v_x/field, curvature: {v_predicted:.5f} (model units)")
print(f"slab mass and mu: {slab_mass:.2f}, {slab_mu:.2f} (lattice units)")
print(f"slab, parallel exchange, in gap: {slab_gap:.4f} e^2/h")
print(f"slab, parallel exchange, outside gap: {slab_metal:.4f} e^2/h")
print(f"slab, opposite exchange, in gap: {abs(slab_opposite):.4f} e^2/h (size)")
print(f"Green-function bubble, scalar width: {bubble:.5f} e^2/h")
print("NEGLECTED EFFECTS, each at the example's mass and mu")
print(f"D k_F^2 (k_F with D): {D*kf_D**2:.5f} eV")
print(f"with D: {sigma_D:.5f} e^2/h; change {100*(sigma_D/sigma-1):.2f} %")
print(f"lambda k_F^3 (k_F of plain cone): {lam*kf**3:.5f} eV")
change = 100 * (sigma_warp / sigma - 1)
print(f"with warping: {sigma_warp:.5f} e^2/h; change {change:.2f} %")
change = 100 * (sigma_both / sigma - 1)
print(f"with D and warping: {sigma_both:.5f} e^2/h; change {change:.2f} %")
for T, value in thermal.items():
    change = 100 * (value / sigma - 1)
    print(f"at {T} K: {value:.5f} e^2/h; change {change:.2f} %")
print(f"weak disorder, ladder without crossed diagrams: {sigma_dirty:.4f} e^2/h")
print(f"ladder without crossed diagrams / intrinsic: {sigma_dirty/sigma:.3f} (no unit)")
print("finished without a failed check")
```

Printed output:

```
INPUTS (round model values)
hbar times velocity: 0.300 eV nm
mass: 0.030 eV; full gap: 0.060 eV
chemical potential from Dirac point: 0.100 eV
scalar quadratic coefficient D: 0.100 eV nm^2
warping coefficient lambda: 0.200 eV nm^3
INTRINSIC RESULT
mass / chemical potential: 0.3000 (no unit)
Fermi wavevector: 0.3180 nm^-1
upper-band carrier density: 0.00805 nm^-2
full lower band: -0.50000 e^2/h
filled part of upper band: 0.35000 e^2/h
sigma_xy: -0.15000 e^2/h = -5.8111 microsiemens
conductance quantum e^2/h: 38.7405 microsiemens
CHEMICAL POTENTIAL SCAN, same mass
mu = -0.10 eV: -0.15000 e^2/h
mu = 0.02 eV: -0.50000 e^2/h
mu = 0.05 eV: -0.30000 e^2/h
mu = 0.10 eV: -0.15000 e^2/h
mu = 0.20 eV: -0.07500 e^2/h
reversed mass, mu = 0.10 eV: 0.15000 e^2/h
INDEPENDENT CHECKS
v_x/field, time evolution: 0.41651 (model units)
v_x/field, curvature: 0.41647 (model units)
slab mass and mu: 0.15, 0.30 (lattice units)
slab, parallel exchange, in gap: -1.0000 e^2/h
slab, parallel exchange, outside gap: -0.5002 e^2/h
slab, opposite exchange, in gap: 0.0000 e^2/h (size)
Green-function bubble, scalar width: -0.14999 e^2/h
NEGLECTED EFFECTS, each at the example's mass and mu
D k_F^2 (k_F with D): 0.00834 eV
with D: -0.16364 e^2/h; change 9.09 %
lambda k_F^3 (k_F of plain cone): 0.00643 eV
with warping: -0.14899 e^2/h; change -0.67 %
with D and warping: -0.16297 e^2/h; change 8.65 %
at 10 K: -0.15004 e^2/h; change 0.02 %
at 300 K: -0.18546 e^2/h; change 23.64 %
weak disorder, ladder without crossed diagrams: -0.8108 e^2/h
ladder without crossed diagrams / intrinsic: 5.405 (no unit)
finished without a failed check
```
